Why a perfect admittance fit can leave the circuit undecided

A metal-oxide-silicon capacitor is measured from 0.01 to 100 Hz. A circuit with a resistor and a capacitor in one branch fits every point. The analyst takes the branch for charge traps at the silicon surface, divides its capacitance by the electron charge and reports 2.0×10¹² traps per cm² and eV. Yet the model device that produced these data contains no surface traps at all. The fit is perfect and the arithmetic is right. What fails is the inference from a fitted function to a wiring diagram.

Three elements are enough to show this: two capacitors and one resistor.

**Two networks, one function**

All elements are positive, linear and independent of frequency, and are given per unit area. Voltages vary as exp(+iωt), so a capacitor C has admittance iωC. The two networks are:

A: C1 in series with the parallel pair (C2, R).

B: Cp in parallel with a branch made of Cs and Rs in series.

In network A the parallel pair has admittance iωC2 + 1/R = (1 + iωRC2)/R. Two admittances in series combine as product over sum:

Y_A = iωC1 (1 + iωRC2)/R ÷ [iωC1 + (1 + iωRC2)/R]

Multiplying numerator and denominator by R gives

Y_A = iωC1 (1 + iωRC2) / [1 + iωR(C1 + C2)].

In network B the series branch has impedance Rs + 1/(iωCs), hence admittance iωCs/(1 + iωRsCs). Adding Cp gives

Y_B = iωCp + iωCs/(1 + iωRsCs)
= iω(Cp + Cs + iωRsCsCp)/(1 + iωRsCs).

Both results have the form

Y = iω(C_L + iωτC_H)/(1 + iωτ). (1)

For A, the coefficients are

C_L = C1, τ = R(C1 + C2), C_H = RC1C2/τ = C1C2/(C1 + C2).

For B, they are

C_L = Cp + Cs, τ = RsCs, C_H = Cp.

The names follow from the limits. When ωτ is small, Y ≈ iωC_L. When ωτ is large, the leading term is iωC_H. In A the resistor short-circuits C2 at low frequency, and at high frequency it is too slow to matter, which leaves C1 and C2 in series. In B the branch follows at low frequency and adds Cs to Cp; at high frequency its capacitor no longer has time to charge.

To separate the loss, write C_L + iωτC_H = C_H(1 + iωτ) + (C_L − C_H). Then

Y = iωC_H + iω(C_L − C_H)/(1 + iωτ).

Since 1/(1 + iωτ) = (1 − iωτ)/(1 + ω²τ²), the real and imaginary parts are

Re Y = ω(C_L − C_H) ωτ/(1 + ω²τ²),
Im Y = ω[C_H + (C_L − C_H)/(1 + ω²τ²)]. (2)

The function x/(1 + x²) has its maximum, 1/2, at x = 1. So Re Y/ω peaks at ωτ = 1 with height (C_L − C_H)/2. The two capacitance limits and the peak position therefore fix C_L, C_H and τ. Conversely, these three numbers fix Y at every frequency. The two networks agree if and only if their three numbers agree:

Cp = C1C2/(C1 + C2),
Cs = C1 − Cp = C1²/(C1 + C2),
Rs = τ/Cs = R(C1 + C2)²/C1². (3)

All three are positive for every positive choice of C1, C2 and R. The way back is just as direct. First, C1 = Cp + Cs. Next, 1/C2 = 1/Cp − 1/C1 = Cs/[Cp(Cp + Cs)], so C2 = Cp(Cp + Cs)/Cs. Finally, (3) gives C1 + C2 = C1²/Cs, and therefore R = Rs(C1 + C2)⁻²C1² = Rs[Cs/(Cp + Cs)]².

Every A has one partner B, and every B has one partner A. Within a chosen wiring the elements are unique; the wiring is not.

**Why the terminals cannot tell**

The algebra shows that the networks agree, but the circuit equations show the cause. Let V be the terminal voltage and v the voltage across the pair (C2, R) in A. The terminal current, and the condition that no net current enters the inner node, are

I = iωC1V − iωC1v,
0 = −iωC1V + [iω(C1 + C2) + 1/R]v.

The measurement records I and V; v is eliminated. We may therefore describe the inner node by another variable w, with v = αw and α any positive constant. The second equation may also be multiplied by α, because its left side is zero. This gives

I = iωC1V − iωαC1w,
0 = −iωαC1V + [iωα²(C1 + C2) + α²/R]w.

Now take B with Rs connected to ground and let w be the voltage across Rs. Its equations are

I = iω(Cp + Cs)V − iωCsw,
0 = −iωCsV + (iωCs + 1/Rs)w.

The two sets coincide if

Cp + Cs = C1, Cs = αC1, Cs = α²(C1 + C2), 1/Rs = α²/R.

The second and third conditions require α = C1/(C1 + C2), and the others then reproduce (3). Networks A and B are the same equations with the hidden voltage measured on a different scale. Terminal data contain no ruler for that scale.

Replacing iω by a time derivative changes nothing in this argument, so pulses and steps do no better than sine waves, provided that the initial states correspond, v(0) = αw(0). Energy does not help either. The energy stored in A is

½C1(V − v)² + ½C2v² = ½C1V² − C1Vv + ½(C1 + C2)v².

Inserting v = αw and the matching conditions turns this into

½(Cp + Cs)V² − CsVw + ½Csw² = ½CpV² + ½Cs(V − w)²,

which is the energy stored in B. The heating rates agree too: v²/R = α²w²/R = w²/Rs. A calorimeter that records the total heat of the network sees no difference.

**Are there other three-element partners?**

An inner node that carries current must join at least two element ends. Three elements have six ends, and each terminal needs at least one, so there can be at most two useful inner nodes. With two, the elements form a chain. With one, either two elements meet there and the third lies across the terminals, or all three meet there and two of them go to the same terminal. With none, all three are in parallel.

For two capacitors and one resistor, the chain and the all-parallel network merge the capacitors into one. So does any arrangement in which the capacitors form the series pair or the parallel pair. What remains is one capacitor in series with a parallel RC pair, or one in parallel with a series RC pair. These are A and B. They are the two wirings of this kind with three independently visible parameters.

**A capacitor without traps**

Let A describe a capacitor on p-type silicon whose gate holds the surface in strong inversion, with a layer of electrons under the oxide. C1 is the oxide. C2 is the depletion layer below the electrons, and R describes the slow generation of electron-hole pairs that lets the electron layer follow the gate. The electron layer itself is first taken to have unlimited capacitance.

For 10 nm of oxide with relative permittivity 3.9, and a 300 nm depletion layer with relative permittivity 11.7, permittivity over thickness gives

C1 = 0.3453 μF/cm², C2 = 0.03453 μF/cm².

Choose R = 0.500 MΩ cm². Because C1 = 10C2, α = 10/11 = 0.909, and

Cp = 0.909 × 0.03453 = 0.0314 μF/cm²,
Cs = 0.909 × 0.3453 = 0.3139 μF/cm²,
Rs = 0.500 × 1.21 = 0.605 MΩ cm²,
τ = 0.500 × 0.3798 = 0.190 s.

The loss peak lies at 1/(2πτ) = 0.838 Hz. At 1 Hz, ωτ = 1.193 and 1 + ω²τ² = 2.424, so (2) gives

Re Y = 6.283 × 0.3139 × 1.193/2.424 = 0.971 μS/cm²,
Im Y = 6.283 × (0.0314 + 0.3139/2.424) = 1.011 μS/cm².

Solving the node equations of A and B separately gives these same values for both.

The false trap density comes from reading Cs as a trap capacitance. If a surface has D traps per cm² and eV, a change of δV volts in the surface potential shifts the trap energies by δV electronvolts relative to the Fermi level. This fills or empties D δV traps per cm² and changes their charge by an amount of magnitude qD δV, where q is the elementary charge. Their low-frequency capacitance is qD. Thus

D = Cs/q = 0.3139×10⁻⁶/1.602×10⁻¹⁹ = 1.96×10¹² cm⁻² eV⁻¹.

In this model, the number is αC1/q: the oxide capacitance times the fraction α set by the voltage division between oxide and depletion layer, divided by q. It counts no traps.

A single Rs–Cs branch is itself only a simplified picture of traps. Suppose the levels are spread evenly in energy and exchange electrons with one band. A level of occupancy f then has time constant fτ0, with τ0 the capture time, and contributes capacitance qD df. The sum is Y = iωqD∫₀¹ df/(1 + iωτ0f) = (qD/τ0) ln(1 + iωτ0), a broader loss peak than (2). Placed in parallel with Cp, this form misses the present data by about 10 % rms; with a freely chosen oxide capacitance in series, the best fit found still misses by about 2 %. The shape of the curve can therefore reject that model of traps. It cannot reject traps with one time constant, such as a single level or traps refilled through one common resistance.

Noise does not separate the candidates. The admittance of A was computed at 31 logarithmically spaced frequencies from 0.01 to 100 Hz. Each value was multiplied by one plus a complex random number, whose real and imaginary parts had standard deviation 0.01. Least-squares fits of the relative error left an rms residual, per real or imaginary component, of 0.964 % for A and 0.964 % for B. This must happen: both wirings span the same set of functions, so the best function in that set is the same. A statistical criterion that compares residuals and numbers of parameters has nothing to choose between.

A narrow frequency range loses still more. If all data satisfy ωτ ≫ 1 and also ω²τ² ≫ C_L/C_H, (2) reduces to Re Y ≈ (C_L − C_H)/τ and Im Y ≈ ωC_H. Only two combinations remain, so even in a known wiring the three elements can no longer all be found. In B, Cp and 1/Rs = (C_L − C_H)/τ survive but Cs is lost; in A, none of the three elements is fixed separately in this limit. Finite data keep a little more: for this device, 31 points from 30 to 300 Hz with 1 % noise give Cp and Rs to about 0.2 and 1.4 %, C2 and R to about 8 and 16 %, and leave C1 and Cs almost free.

**One more capacitor gives a continuum**

Surface traps lie behind the oxide, so a more careful analyst assumes an oxide capacitance C0 and removes it. Subtracting its impedance from that of (1) gives

1/Y − 1/(iωC0) = [(C0 − C_L) + iωτ(C0 − C_H)] / [iωC0(C_L + iωτC_H)].

The inverse again has the form (1), with low-frequency capacitance C0C_L/(C0 − C_L), high-frequency capacitance C0C_H/(C0 − C_H), and relaxation time τ(C0 − C_H)/(C0 − C_L). It can therefore be drawn as a capacitor Ca in parallel with a series branch (Rb, Cb):

Ca = C0C_H/(C0 − C_H),
Cb = C0C_L/(C0 − C_L) − Ca,
RbCb = τ(C0 − C_H)/(C0 − C_L). (4)

For every C0 > C_L these elements are positive, because C0C/(C0 − C) increases with C when C < C0. One data set now fits infinitely many circuits. As C0 → ∞ the series capacitor is a short circuit and B returns. As C0 → C_L, Cb grows without limit while Rb tends to R, and A returns.

The inferred density Cb/q depends strongly on the assumption. It is 2.2×10¹² cm⁻² eV⁻¹ for C0 = 10C_L, 4.1×10¹² for C0 = 2C_L, and 4.5×10¹³ for C0 = 1.05C_L. The fitted admittance is the same in all three cases.

**What can decide**

To choose among these lumped circuits, information must enter from outside the admittance curve. A contact to the inner node would separate A from B. From the node equations, v/V = iωRC1/(1 + iωτ) in A and w/V = iωτ/(1 + iωτ) in B. At high frequency these tend to 0.909 and 1. The voltmeter must draw negligible current, and the order of Cs and Rs in B must be the one stated. In the family (4) the node behind the oxide has voltage ratio 1 − Y/(iωC0), so the contact measures C0 and nothing more. For C0 = 1.05C_L the high-frequency ratio is 0.913 against 0.909 for A, and the contact does not say what the branch (Rb, Cb) is made of.

A controlled change can also decide, if each hypothesis says what should change. Suppose a second device has 20 nm of oxide, with C2 and R held fixed. Model A then has C1 = 0.1727 μF/cm² and predicts

τ = 0.500 × (0.1727 + 0.0345) = 0.104 s,
C_L − C_H = 0.1727²/(0.1727 + 0.0345) = 0.144 μF/cm².

A rival who claims that Rs and Cs belong to the silicon surface and do not depend on the oxide predicts the old values, 0.190 s and 0.314 μF/cm². These predictions differ by about a factor of two. The second experiment does not reject network B as a fitting function, since B can still be refitted with three new elements. It can reject the physical claim that two of them stay fixed. It is much weaker against a rival who puts the traps behind the oxide, as in (4), halves C0 and keeps Ca, Cb and Rb fixed: for C0 = 1.05C_L that rival predicts 0.106 s and 0.148 μF/cm², within 3 % of model A.

A change helps only if the hypotheses predict different outcomes. If it alters only R, then Rs = R/α² changes by the same factor, and the two circuits remain equal as fits. Temperature does somewhat more in a real device: it shifts the depletion capacitance, here by about 7 % between 300 and 350 K. Rough estimates have τ falling 3.6 times from 340 to 360 K for depletion-layer generation at fixed lifetime, against 1.6 times for emission from a level 0.2 eV below the band edge but 3.2 times for a level near midgap.

**How close is this to a real capacitor?**

The example is set at 350 K, with a rough doping N = 10¹⁶ cm⁻³ and a rough intrinsic density n_i = 3×10¹¹ cm⁻³. To see what R implies, let v be the small voltage separating electrons from holes in the depletion layer. For midgap generation centres with equal lifetimes τ_g, the generation rate is (n_i² − np)/[τ_g(n + p + 2n_i)]. Here n and p are the electron and hole densities. Let u be the potential in units of the thermal voltage v_T = 30.2 mV, measured from the point where n = p. With n ≈ n_i exp(u), p ≈ n_i exp(−u) and n_i² − np ≈ n_i²v/v_T, the rate becomes n_iv/[2τ_gv_T(1 + cosh u)]. Most of it comes from near u = 0. There the electric field F may be treated as constant, so that dx = v_T du/F. Since ∫du/(1 + cosh u) = 2 over all u,

1/R = q n_i/(τ_gF).

The potential at u = 0 is v_T ln(N/n_i) = 0.314 V above the bulk, and the field there is F = (2qN × 0.314 V/ε)^½ = 3.12×10⁴ V/cm, with ε the permittivity of silicon. Hence τ_g = q n_iR/F = 0.77 μs. This field assumes an abrupt depletion edge; keeping the hole tail lowers F by about 5 % and raises τ_g to about 0.82 μs. Such a lifetime is short for good device silicon. A longer one raises R and τ and moves the peak to lower frequency, but in proportion only while depletion-layer generation dominates. Diffusion from the bulk falls only as τ_g^−½; at 350 K and τ_g = 100 μs it is already about 1.5 times the generation conductance, and the total resistance rises some 50 to 70 times rather than 130 times. The generation centres are themselves bulk traps. For a rough capture cross-section of 10⁻¹⁵ cm², a lifetime near 0.8 μs means about 6×10¹³ cm⁻³, taking a rough thermal velocity of 2×10⁷ cm/s. Their local capacitance, q times this density divided by F, is about 1 % of C2, or about 9 % for a tenfold smaller cross-section. Model A omits it. Only part of it reaches the terminals: at fixed electron charge the silicon capacitance changes by about 0.1 % and 1 % in the two cases.

One assumption that alters the trap number is the unlimited capacitance of the electron layer. Take an electron charge of 0.345 μC/cm², which accounts for 1 V of the voltage across the oxide. The depletion charge qN × 300 nm is 0.048 μC/cm². Their sum Q sets the surface field Q/ε. Integrating Poisson's equation once with Boltzmann statistics gives Q² = Q_dep² + 2εqv_Tn_s, where Q_dep is the depletion charge and n_s the surface electron density. This yields n_s = 1.5×10¹⁹ cm⁻³. Because n_s grows as exp(ψ/v_T) with surface potential ψ, the electron part of dQ/dψ is qn_sε/Q = 6.4 μF/cm². Placed in series with R, this capacitance makes the device one of the four-element circuits above. It is still fitted perfectly by A, but with C1 = 0.328 μF/cm², 5 % below the true oxide value. The false trap density falls by about 6 %, to (0.328 − 0.031) μF/cm² divided by q, or 1.85×10¹² cm⁻² eV⁻¹. The ambiguity survives. An analyst who removes the true oxide capacitance finds Cb = 6.4 μF/cm² and could report it as 4×10¹³ traps per cm² and eV; electron layer and traps then occupy the same branch, and a change of oxide thickness with that branch held fixed does not separate them.

Other corrections are of similar or moderate size. If quantum confinement pushes the electrons a rough 1 nm deeper, C_L falls by a further 3 % or so. The surface density is about 0.4 of a rough effective band density, so Boltzmann statistics are themselves approximate. Diffusion from the bulk, with a rough diffusivity of 25 cm²/s, would add about 14 % to the generation conductance; at the same R this becomes about 17 % for n_i = 3.5×10¹¹ cm⁻³ and about 28 % if the centres lie 0.1 eV off midgap. With a drive of 10 mV amplitude, the ratio of generation current to voltage departs by up to 6 % from its small-signal value at the extremes of the swing, so a smaller drive is preferable. Real devices can also have true traps, a spread of relaxation times, or leakage through oxide defects. A steady leak makes Y nonzero at ω = 0, so the three-number form (1) then fails, and the equivalence shown here must be examined afresh for the enlarged circuit.
